# Spin conductivity and the spin-splitter current of a d-wave altermagnet

## Problem

A square lattice of constant $a$ has sites A at the cell corners and B at the cell centres. Electrons hop with amplitude $-t_1$ between neighbouring A and B sites. Between neighbouring A sites the amplitude is $-(t_2+t_d)$ along $x$ and $-(t_2-t_d)$ along $y$; between B sites the two values are exchanged. Collinear magnetic moments give an electron of spin $s=\pm1$ (up, down) the energy $+sJ$ on A and $-sJ$ on B. There is no spin-orbit coupling.

The sample is a single magnetic domain in a uniform electric field $\boldsymbol{\mathcal E}$, without gradients of density or spin density. Collisions conserve spin and have one relaxation time $\tau$.

1. Find the Boltzmann conductivity tensor of each spin, and from it the charge and spin tensors.
2. Is there a field direction for which the spin current is purely transverse? What else flows then?
3. How does the spin current respond to reversal of all moments?
4. Find the ratio of spin to charge response for small pockets of carriers, and say when the effect vanishes.
5. Evaluate the currents for $t_1=0.25$, $t_2=0.10$, $t_d=0.08$, $J=0.50$, chemical potential $\mu=-0.60$, $kT=0.025$, $\hbar/\tau=0.04$ (all in eV), $a=4$ Å and a field of $10^{-5}$ V/Å. These are round model values.

The algebra uses $e=\hbar=1$, so the electron has charge $-1$. Spin current means $\mathbf j^{\uparrow}-\mathbf j^{\downarrow}$, a difference of electrical currents; multiplying it by $-\hbar/2e$ gives the flow of angular momentum.

## Solution

### Bands and their symmetry

Let $\mathbf q=\mathbf k a$. The four A–B bonds $(\pm\tfrac12,\pm\tfrac12)a$ contribute

$$X=-t_1\sum_{\pm,\pm}e^{i(\pm q_x\pm q_y)/2}=-4t_1\cos\frac{q_x}{2}\cos\frac{q_y}{2}.$$

The A–A bonds give $-2(t_2+t_d)\cos q_x-2(t_2-t_d)\cos q_y$, and the B–B bonds give the same with $t_d\to-t_d$. Half the sum and half the difference of these two are

$$\varepsilon_0=-2t_2(\cos q_x+\cos q_y),\qquad Z=-2t_d(\cos q_x-\cos q_y).$$

With Pauli matrices $\tau_x,\tau_z$ acting on the sublattices, each spin has its own block,

$$H_s=\varepsilon_0+X\tau_x+(Z+sJ)\tau_z,\qquad E_s^{\pm}=\varepsilon_0\pm\sqrt{X^2+(Z+sJ)^2}.$$

Two symmetries matter.

- The energies are even in $q_x$ and in $q_y$ separately.
- Exchanging $q_x$ and $q_y$ leaves $\varepsilon_0$ and $X$ unchanged and reverses $Z$. Since $(-Z+sJ)^2=(Z-sJ)^2$,

$$E_s(q_y,q_x)=E_{-s}(q_x,q_y).\tag{1}$$

By (1) both spins have equal density at a common $\mu$, so there is no net spin moment. The bands are nevertheless spin-split, except where $ZJ=0$, which includes the diagonals $q_x=\pm q_y$.

### 1. The conductivity tensors

The force on an electron is $\mathbf F=-\boldsymbol{\mathcal E}$. In each band the steady distribution obeys

$$\mathbf F\cdot\nabla_{\mathbf k}f=-\frac{f-f_0}{\tau}.\tag{2}$$

To first order in the field, $f_0$ may replace $f$ on the left. With $\mathbf v=\nabla_{\mathbf k}E$ and $f_0'=\partial f_0/\partial E$,

$$f-f_0=-\tau\,\mathbf F\cdot\mathbf v\,f_0'=\tau\,\boldsymbol{\mathcal E}\cdot\mathbf v\,f_0'.$$

The equilibrium part carries no current, because $f_0$ is even and $\mathbf v$ odd in $\mathbf k$. The current $\mathbf j^s=-\sum_n\int\frac{d^2k}{(2\pi)^2}\,\mathbf v f$ therefore gives

$$\sigma^s_{ij}=\tau\sum_n\int\frac{d^2k}{(2\pi)^2}\,v_iv_j(-f_0').$$

Now $v_i=a\,\partial E/\partial q_i$ and $d^2k=d^2q/a^2$, so $a$ cancels:

$$\sigma^s_{ij}=\tau K^s_{ij},\qquad K^s_{ij}=\sum_n\int\frac{d^2q}{(2\pi)^2}\frac{\partial E_s}{\partial q_i}\frac{\partial E_s}{\partial q_j}(-f_0').\tag{3}$$

For $i\ne j$ the integrand is odd in $q_x$, so $K^s_{xy}=0$. By (1), the $q_x$-derivative of $E_\downarrow$ at $(q_x,q_y)$ equals the derivative of $E_\uparrow$ with respect to its second argument at $(q_y,q_x)$. Renaming the integration variables gives $K^\downarrow_{xx}=K^\uparrow_{yy}$, and likewise $K^\downarrow_{yy}=K^\uparrow_{xx}$. Hence

$$\sigma^\uparrow=\begin{pmatrix}\sigma_1&0\\0&\sigma_2\end{pmatrix},\qquad
\sigma^\downarrow=\begin{pmatrix}\sigma_2&0\\0&\sigma_1\end{pmatrix}.$$

The sum and difference are

$$\sigma^{\rm charge}=(\sigma_1+\sigma_2)\begin{pmatrix}1&0\\0&1\end{pmatrix},\qquad
\sigma^{\rm spin}=\Delta\begin{pmatrix}1&0\\0&-1\end{pmatrix},\qquad \Delta=\sigma_1-\sigma_2.$$

### 2. The field direction

Let the field point along $\hat{\mathbf e}=(\cos\theta,\sin\theta)$, with normal $\hat{\mathbf n}=(-\sin\theta,\cos\theta)$. The spin current is $\Delta\mathcal E(\cos\theta,-\sin\theta)$. Its projections are

$$j^{\rm spin}_\parallel=\Delta\mathcal E(\cos^2\theta-\sin^2\theta)=\Delta\mathcal E\cos2\theta,$$

$$j^{\rm spin}_\perp=\Delta\mathcal E(-\cos\theta\sin\theta-\sin\theta\cos\theta)=-\Delta\mathcal E\sin2\theta.$$

At $\theta=45^\circ$, along a diagonal where the bands are spin-degenerate, the longitudinal part vanishes and the transverse part has its largest size, $|\Delta|\mathcal E$. The other diagonals serve as well, with a sign that alternates from one to the next.

"Pure" describes the spin current and the transverse flow: across the field, equal and opposite electrical currents of the two spins cancel in charge. An ordinary charge current $(\sigma_1+\sigma_2)\mathcal E$ still runs along the field. If the field is misaligned by a small angle $\delta$, the longitudinal spin current is $\tan2\delta$ times the transverse one, or 3.5 % for one degree.

The separation at $45^\circ$ does not rest on linear response. Equation (2) has the solution

$$f(\mathbf k)=\int_0^\infty du\,e^{-u}f_0(\mathbf k-\mathbf F\tau u),$$

since applying $\tau\mathbf F\cdot\nabla_{\mathbf k}$ turns the integrand into $-e^{-u}\,df_0/du$, and integration by parts then gives $f_0-f$. Let $P$ exchange the $x$ and $y$ components. A diagonal force obeys $P\mathbf F=\mathbf F$, so (1) gives $f_\downarrow(P\mathbf k)=f_\uparrow(\mathbf k)$ and $\mathbf v_\downarrow(P\mathbf k)=P\mathbf v_\uparrow(\mathbf k)$. Therefore $\mathbf j^\downarrow=P\mathbf j^\uparrow$: the components along the field are equal and those across it are opposite, at any field strength for which (2) holds.

### 3. Reversal of the moments

Reversing all moments replaces $J$ by $-J$. The energies contain only the product $sJ$, so this exchanges the two spin blocks. With $\tau$ unchanged,

$$\sigma^{\rm spin}(-J)=-\sigma^{\rm spin}(J),\qquad \sigma^{\rm charge}(-J)=\sigma^{\rm charge}(J).$$

This is the meaning of a time-reversal-odd spin response.

The Berry curvature of the bands adds nothing here. Each $H_s$ is a real matrix, so its eigenvectors $u$ can be chosen real. Normalization then gives $\langle u|\nabla u\rangle=\tfrac12\nabla\langle u|u\rangle=0$, and the curvature vanishes wherever the two bands do not touch. For $|J|>4|t_d|$, as in the example, they never touch. For $|J|<4|t_d|$ they meet where $X=0$ and $Z+sJ=0$, and these points carry a Berry phase $\pi$. Spin-orbit coupling can make the blocks complex and add a spin Hall current that is even under reversal of the moments.

### 4. Small pockets, and when the effect vanishes

**Electrons at $\Gamma$.** Let $R=\sqrt{16t_1^2+J^2}$. To second order in $\mathbf q$,

$$\varepsilon_0\approx-4t_2+t_2q^2,\qquad X^2\approx16t_1^2\left(1-\frac{q^2}{4}\right),\qquad Z\approx t_d(q_x^2-q_y^2).$$

The argument of the root becomes $R^2-4t_1^2q^2+2sJt_d(q_x^2-q_y^2)$. Expanding the root gives the lower band

$$E_s\approx-4t_2-R+\left(t_2+\frac{2t_1^2}{R}\right)q^2-s\frac{Jt_d}{R}(q_x^2-q_y^2).$$

In a parabolic pocket of density $n$, $v_xf_0'=\partial f_0/\partial k_x$. Integration by parts then gives

$$\sigma_{xx}=-\tau\int\frac{d^2k}{(2\pi)^2}\,v_x\frac{\partial f_0}{\partial k_x}=\tau\int\frac{d^2k}{(2\pi)^2}\,f_0\frac{\partial v_x}{\partial k_x}=\frac{n\tau}{m_x}.$$

The ratio thus depends only on the inverse masses of the up spins, which are proportional to $t_2+2t_1^2/R\mp Jt_d/R$ for $x$ and $y$:

$$\frac{\Delta}{\sigma_1+\sigma_2}=-\frac{Jt_d}{t_2R+2t_1^2}.\tag{4}$$

For the given values $R=1.118$ eV, and (4) gives $-0.04/(0.1118+0.1250)=-0.169$. Numerical integration of (3), extrapolated to the band bottom, gives the same value.

**Holes at M.** Put $\mathbf q=(\pi,\pi)+\mathbf p$. Then $\varepsilon_0\approx4t_2-t_2p^2$ and $Z\approx-t_d(p_x^2-p_y^2)$, while $X^2$ is of fourth order and drops out. For spin up and $J>0$,

$$E_\uparrow^\pm\approx4t_2\pm J-(t_2\pm t_d)p_x^2-(t_2\mp t_d)p_y^2.$$

For $t_2>|t_d|$ these are hole pockets, with $\sigma_{xx}$ proportional to the inverse mass as before. The ratio is $+t_d/t_2$ in the upper band and $-t_d/t_2$ in the lower, here $\pm0.80$. This is the limit of small pockets at low temperature: because $t_2-t_d$ is small, dilute holes at $kT=0.025$ eV already leave the parabolic region and give $+0.86$ and $-0.85$.

**Zeros of $\Delta$.** Symmetry permits a non-zero $\Delta$ but does not guarantee it. If $J=0$ the two spins are identical. If $t_d=0$ then $Z=0$, and each spin is isotropic by itself. In an insulator at zero temperature $f_0'=0$ in every band. There can also be accidental zeros: with the other parameters held fixed, the ratio is $-0.37$ at $\mu=0.30$ eV and $+0.15$ at $\mu=0.60$ eV, so it passes through zero in between.

### 5. Numbers

Integrating (3) gives $K^\uparrow_{xx}=0.01958$ eV and $K^\uparrow_{yy}=0.15424$ eV. Dividing by $\hbar/\tau=0.04$ eV,

$$\sigma_1=0.49\,\frac{e^2}{\hbar},\qquad \sigma_2=3.86\,\frac{e^2}{\hbar}.$$

The main results are therefore

$$\sigma_1+\sigma_2=4.35\,\frac{e^2}{\hbar}=1.06\times10^{-3}\ {\rm S},\qquad
\Delta=-3.37\,\frac{e^2}{\hbar}=-8.19\times10^{-4}\ {\rm S},$$

and $\Delta/(\sigma_1+\sigma_2)=-0.77$. The field is $10^5$ V/m. Applied at $45^\circ$, it drives a charge current of 106 A/m along itself and a spin current of 82 A/m along $\hat{\mathbf n}$. Reversing the moments reverses the second and leaves the first.

For these values the up-spin Fermi line is open, as two cuts through the zone show.

- On $q_y=0$, $\varepsilon_0\le0$. The squared root, $8t_1^2(1+\cos q_x)+[2t_d(1-\cos q_x)+J]^2$, grows with $\cos q_x$ for these values, so it is smallest at $\mathbf q=(\pi,0)$ (the point labelled X in the output), where the root is 0.82 eV. The lower band therefore stays at or below $-0.82$ eV.
- On $q_y=\pi$, $X=0$ and the lower band is $2t_2(1-\cos q_x)+2t_d(1+\cos q_x)-J$, which lies between $-0.18$ and $-0.10$ eV.

For every $q_x$ the level $\mu=-0.60$ eV is thus crossed between $q_y=0$ and $q_y=\pi$. The Fermi line runs across the zone along $x$, and the computed kernels show that up spins conduct mainly along $y$. Down spins conduct mainly along $x$, and a diagonal field pulls the two apart.

### What the model neglects

**Collision broadening.** The exchange term keeps the bands apart: $|Z|\le4t_d=0.32$ eV, so the direct gap is at least $2(J-4t_d)=0.36$ eV, well above $\hbar/\tau$. A Kubo calculation with Green functions broadened by $\hbar/2\tau$ changes $\sigma_1$ and $\sigma_2$ by at most 0.4 %, and by at most 0.1 % when $\hbar/\tau$ is halved.

**Unequal lifetimes.** Weak, uncorrelated point impurities, equally common on A and B, give in the Born approximation

$$\frac1{\tau_s(\mathbf k)}\propto\sum_{\alpha=A,B}|u_{\alpha s}(\mathbf k)|^2N_{\alpha s},$$

where $u_{\alpha s}$ is the amplitude and $N_{\alpha s}$ the density of states on sublattice $\alpha$. Scattering back into $\mathbf k$ involves a sum of $|u_{\alpha s}|^2\tau_s\mathbf v$ over the final states, which is odd in $\mathbf k$ and vanishes. Exchanging $q_x$ with $q_y$, A with B and up with down leaves the rates unchanged, so the tensors keep their form. With thermally averaged $N_{\alpha s}$ the ratio becomes $-0.78$ instead of $-0.77$.

**Strong fields.** At $10^{-3}$ V/Å, a hundred times the field of the example, the transverse spin current per unit field falls by 0.4 % in the solution of (2). This measures only the nonlinearity of (2) at fixed temperature. Equation (2) returns the absorbed energy to a bath at fixed temperature within $\tau$. If the electrons instead need about a picosecond to pass it to the lattice, heating dominates at this field: the Joule power is about 0.1 eV per cell per picosecond, while the thermal energy of the electrons is only about 0.001 eV per cell.

**Spin-orbit coupling.** A trial term $4s\lambda\sin(q_x/2)\sin(q_y/2)\,\tau_y$ with $\lambda=0.01$ eV gives an intrinsic spin Hall conductivity of $0.0034\,e^2/\hbar$, or 0.1 % of $|\Delta|$. It keeps its sign when the moments are reversed. This term conserves $s$; terms that flip spin would also relax the spin current and are not covered.

**Real metals.** A relaxation time of 16 fs is of the usual order for a metal near room temperature. The ratio 0.77 belongs to the model values chosen here and is not an estimate for any particular material. For RuO$_2$, a much-discussed candidate, even the magnetic order is disputed. A sample may also contain more than one magnetic domain. Opposite domains have the same isotropic charge conductivity, so the field stays uniform. If a fraction $p$ of the area has one orientation, and domain walls and spin accumulation are ignored, the mean spin response is $(2p-1)\Delta$. For $p=0.75$ the ratio drops to 0.39 in size, and for equal areas it vanishes. Ignoring spin accumulation requires spin-flip scattering over a length short compared with the domains and the sample width, which lies outside the spin-conserving model. If spin is strictly conserved, stripe domains along a diagonal field with $p=0.75$ keep the spin response $(2p-1)\Delta$ but lower the charge conductivity to $2.39\,e^2/\hbar$, a ratio of 0.70. In a strip with closed edges along the field, each spin current is forced along the strip, the transverse spin current vanishes, and the conductivity falls to $4\sigma_1\sigma_2/(\sigma_1+\sigma_2)=1.74\,e^2/\hbar$.

Further computed values are in the numerical output below.

## Computed values

```
t1, t2, td, J = 0.25, 0.1, 0.08, 0.5 eV
mu, kT, hbar/tau = -0.6, 0.025, 0.04 eV
relaxation time = 16.46 fs
lattice constant = 4.0 angstrom
electrons per cell, each spin = 0.5528
spin-up lower band at X = -0.820 eV
spin-up lower band at Y = -0.180 eV
kernel xx, spin up = 0.01958 eV
kernel yy, spin up = 0.15424 eV
kernel xx, spin down = 0.15424 eV
kernel yy, spin down = 0.01958 eV
sigma1 = 0.4895 e^2/hbar
sigma2 = 3.8559 e^2/hbar
charge conductivity = 4.3454 e^2/hbar
charge conductivity = 1.0577e-03 S
Delta = -3.3664 e^2/hbar
Delta = -8.1942e-04 S
Delta, moments reversed = 3.3664 e^2/hbar
ratio Delta/(sigma1+sigma2) = -0.7747
field at 45 degrees = 1.0e-05 V/angstrom
charge current along field = 105.774 A/m
spin current across field = 81.942 A/m
ratio at mu = -1.40 eV: -0.1979
ratio at mu = -1.00 eV: -0.3511
ratio at mu = -0.60 eV: -0.7747
ratio at mu = -0.30 eV: -0.8870
ratio at mu = 0.30 eV: -0.3708
ratio at mu = 0.60 eV: 0.1477
ratio at mu = 0.85 eV: 0.8997
band bottom = -1.5180 eV
low-filling ratio, mass formula = -0.16892
low-filling ratio, numerical limit = -0.16891
ratio shift, mesh 120 to 480 = 9.9e-08
Kubo-Boltzmann max deviation, hbar/tau = 0.04 eV: 0.382 %
same at hbar/tau = 0.02 eV: 0.095 %
Kubo change of Delta = -0.149 %
ratio with point-impurity lifetimes = -0.7819
field for nonlinearity check = 1.0e-03 V/angstrom
change of transverse spin response there = -0.414 %
trial spin-orbit energy = 0.01 eV
its spin Hall conductivity, size = 3.38e-03 e^2/hbar
its size relative to Delta = 0.100 %
```
